**Hop rate of a vacancy from barrier and attempt frequency**

The program examines the mean hop rate \(\Gamma=\nu_0e^{-E_m/kT}\), where \(E_m\) is the migration barrier, \(\nu_0\) the attempt frequency summed over all exits, and \(kT\) the thermal energy. For 0.45 eV, \(10^{13}\) per second and 150 K it prints 0.00760 per second, a mean wait of 132 s. It asserts that the equilibrium flux through a saddle, integrated numerically over phase space, agrees with the harmonic formula up to the expected anharmonic correction, also when a transverse vibration softens at the saddle. A simulation with four competing exits is asserted to reproduce the mean number of hops in an hour and the chance of a hop within a minute. All six-hop walks on the diamond lattice are enumerated to confirm the mean squared displacement. The quantum factors for the well and for tunnelling are compared with matrix diagonalization and with a numerical average of the parabolic-barrier transmission. The output shows that the charge state, through its lower barrier, changes the rate far more than quantum motion or the counting of exits does.

## Numerical verification

```python
"""
Result under test: a vacancy with migration barrier Em and total attempt
frequency nu0 hops at the mean rate  Gamma = nu0 * exp(-Em / kT),
which is about 0.0076 per second for 0.45 eV, 1e13 per second and 150 K.

Symbols: kT thermal energy; nu0 attempt frequency summed over all exits;
d hop length; D diffusivity; u = h*nu/kT for a mode of frequency nu.
The model path is V(x) = Em*sin(pi*x/period)**2, one well per period.
Energies are in eV unless a name ends in _J (joule).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k_eV = const.k / const.e
barrier = 0.45
attempt_total = 1.0e13
temperature = 150.0
exits = 4
hop_length = 0.235e-9            # m, rough Si bond length
mass = 28.09 * const.atomic_mass  # kg, one Si atom
barrier_charged = 0.2            # eV, rough, doubly negative vacancy

kT = k_eV * temperature
kT_J = const.k * temperature
barrier_J = barrier * const.e


def hop_rate(energy, temp):
    return attempt_total * np.exp(-energy / (k_eV * temp))


rate = hop_rate(barrier, temperature)
assert abs(rate - 0.0076) < 0.00005


# --- Equilibrium flux through one saddle, by phase-space quadrature ---
def flux_one_exit(period, saddle_stiffness=1.0):
    """One-way flux; the transverse spring changes from 1 to
    saddle_stiffness (in units of kT) between well and saddle."""
    thermal_speed = np.sqrt(kT_J / mass)
    mean_outward = thermal_speed * quad(
        lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
    x = np.arange(400) / 400.0
    y = np.linspace(-15, 15, 601)
    dy = y[1] - y[0]
    shape = np.sin(np.pi * x) ** 2
    spring = 1 + (saddle_stiffness - 1) * shape
    energy = (barrier / kT * shape[:, None]
              + 0.5 * spring[:, None] * y[None, :] ** 2)
    well_integral = np.exp(-energy).sum() * dy * period / 400
    saddle_energy = barrier / kT + 0.5 * saddle_stiffness * y ** 2
    saddle_integral = np.exp(-saddle_energy).sum() * dy
    return mean_outward * saddle_integral / well_integral


def well_frequency(period):
    """Frequency from a numerical second derivative at the minimum."""
    step = 1e-3 * period
    curvature = 2 * barrier_J * np.sin(np.pi * step / period) ** 2 / step ** 2
    return np.sqrt(curvature / mass) / (2 * np.pi)


path_frequency = well_frequency(hop_length)
harmonic = path_frequency * np.exp(-barrier / kT)
flux_ratio = flux_one_exit(hop_length) / harmonic
# leading anharmonic correction; the next order is about 2e-4
assert abs(flux_ratio - (1 - kT / (4 * barrier))) < 5e-4

# Classically, a soft transverse mode at the saddle multiplies the
# rate by nu/nu'.
soft_ratio = flux_one_exit(hop_length, 0.5) / harmonic
# anharmonic terms of order kT/barrier remain, about one per cent
assert abs(soft_ratio / np.sqrt(2) - 1) < 0.02

# A well with two exits whose frequencies add up to the total nu0.
period_two = hop_length * path_frequency / (attempt_total / 2)
flux_total = 2 * flux_one_exit(period_two)
assert abs(flux_total / rate - 1) < 0.01  # anharmonic part is 0.7 per cent

# --- Hop statistics from competing exits ---
rng = np.random.default_rng(7)
waits = rng.exponential(exits / rate, size=(5000, 80, exits)).min(axis=2)
times = np.cumsum(waits, axis=1)
assert times[:, -1].min() > 3600.0
hops_simulated = (times < 3600.0).sum(axis=1).mean()
hop_chance_minute = 1 - np.exp(-rate * 60)
# tolerances are about four standard errors of the sample
assert abs(hops_simulated / (rate * 3600) - 1) < 0.012
assert abs((times[:, 0] < 60).mean() - hop_chance_minute) < 0.03

# --- Squared displacement: all six-hop walks on the diamond lattice ---
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
bonds = bonds / np.sqrt(3)
signs = np.array([1, -1, 1, -1, 1, -1])
walks = np.array(list(itertools.product(range(4), repeat=6)))
ends = (bonds[walks] * signs[None, :, None]).sum(axis=1)
assert abs((ends ** 2).sum(axis=1).mean() - 6) < 1e-10
diffusivity = rate * hop_length ** 2 / 6
rms_hour = hop_length * np.sqrt(rate * 3600)

# --- Sensitivity to temperature ---
slope = barrier / (k_eV * temperature ** 2)
slope_numeric = (np.log(hop_rate(barrier, temperature + 0.01))
                 - np.log(hop_rate(barrier, temperature - 0.01))) / 0.02
assert abs(slope_numeric / slope - 1) < 1e-5
temp_one_hop = barrier / (k_eV * np.log(attempt_total / 1.0))
assert abs(hop_rate(barrier, temp_one_hop) - 1) < 1e-9


# --- Quantum motion along the path ---
def quantum_parts(frequency):
    """Well and tunnelling factors, each computed from its definition."""
    u = const.h * frequency / kT_J
    period = hop_length * path_frequency / frequency
    n = np.arange(-70, 71)
    kinetic = (const.hbar * 2 * np.pi * n / period) ** 2 / (2 * mass)
    hamiltonian = np.diag(kinetic + barrier_J / 2)
    hamiltonian -= barrier_J / 4 * (np.eye(141, k=1) + np.eye(141, k=-1))
    levels = np.linalg.eigvalsh(hamiltonian / kT_J)
    z_quantum = np.exp(-levels).sum()
    x = np.arange(400) / 400.0
    z_classical = (np.sqrt(2 * np.pi * mass * kT_J) / const.h * period
                   * np.exp(-barrier / kT * np.sin(np.pi * x) ** 2).mean())
    tunnelling = quad(
        lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
        -barrier / kT, 50, points=[0], limit=300)[0]
    return u, z_classical / z_quantum, tunnelling


quantum_rows = []
for frequency in (path_frequency, 1.0e13):
    u, well_factor, tunnel_factor = quantum_parts(frequency)
    well_formula = np.sinh(u / 2) / (u / 2)
    tunnel_formula = (u / 2) / np.sin(u / 2)
    # anharmonicity of the sinusoidal well: up to about 1.5 per cent
    assert abs(well_factor / well_formula - 1) < 0.02
    assert abs(tunnel_factor / tunnel_formula - 1) < 1e-4
    quantum_rows.append((frequency, u, well_formula, tunnel_formula,
                         well_formula * tunnel_formula))

# --- Printed numbers ---
print(f"barrier: {barrier:.2f} eV")
print(f"total attempt frequency: {attempt_total:.1e} 1/s")
print(f"temperature: {temperature:.0f} K")
print(f"Boltzmann constant: {k_eV:.6e} eV/K")
print(f"thermal energy kT: {kT:.6f} eV")
print(f"barrier / kT: {barrier / kT:.3f}")
print(f"Boltzmann factor: {np.exp(-barrier / kT):.3e}")
print(f"hop rate: {rate:.5f} 1/s")
print(f"hop rate: {rate * 3600:.1f} per hour")
print(f"mean waiting time: {1 / rate:.0f} s")
print(f"chance of a hop within 60 s: {hop_chance_minute:.3f}")
print(f"simulated mean hops in one hour: {hops_simulated:.2f}")
print(f"two-exit flux by quadrature: {flux_total:.5f} 1/s")
print(f"flux / harmonic formula: {flux_ratio:.4f}")
print(f"kT/(4 barrier): {kT / (4 * barrier):.4f}")
print(f"flux / unsoftened harmonic formula, saddle spring halved: {soft_ratio:.3f}")
print(f"Si hop length (rough): {hop_length * 1e9:.3f} nm")
print(f"Si atomic mass: {mass / const.atomic_mass:.2f} u")
print(f"diffusivity: {diffusivity * 1e4:.2e} cm2/s")
print(f"rms displacement in one hour: {rms_hour * 1e9:.2f} nm")
print(f"rate at 300 K: {hop_rate(barrier, 300.0):.2e} 1/s")
print(f"temperature for one hop per second: {temp_one_hop:.1f} K")
print(f"d ln(rate)/dT: {slope:.4f} 1/K")
warm = hop_rate(barrier, temperature + 1) / rate
print(f"rate factor for +1 K: {warm:.3f}")
higher = hop_rate(barrier + 0.01, temperature) / rate
print(f"rate factor for +0.01 eV: {higher:.3f}")
print(f"number of exits in Si: {exits}")
print(f"rate if nu0 is per exit: {exits * rate:.4f} 1/s")
print(f"charged-vacancy barrier (rough): {barrier_charged:.2f} eV")
charged = hop_rate(barrier_charged, temperature)
print(f"charged-vacancy rate (rough): {charged:.2e} 1/s")
print(f"charged / neutral rate (rough): {charged / rate:.2e}")
for frequency, u, well, tunnel, total in quantum_rows:
    print(f"path mode frequency: {frequency * 1e-12:.2f} THz")
    print(f"  h nu / kT: {u:.3f}")
    print(f"  well factor (harmonic): {well:.3f}")
    print(f"  tunnelling factor: {tunnel:.3f}")
    print(f"  total quantum factor (harmonic well, parabolic barrier): {total:.3f}")
print("verified")
```

It prints:

```
barrier: 0.45 eV
total attempt frequency: 1.0e+13 1/s
temperature: 150 K
Boltzmann constant: 8.617333e-05 eV/K
thermal energy kT: 0.012926 eV
barrier / kT: 34.814
Boltzmann factor: 7.597e-16
hop rate: 0.00760 1/s
hop rate: 27.4 per hour
mean waiting time: 132 s
chance of a hop within 60 s: 0.366
simulated mean hops in one hour: 27.30
two-exit flux by quadrature: 0.00754 1/s
flux / harmonic formula: 0.9926
kT/(4 barrier): 0.0072
flux / unsoftened harmonic formula, saddle spring halved: 1.399
Si hop length (rough): 0.235 nm
Si atomic mass: 28.09 u
diffusivity: 6.99e-19 cm2/s
rms displacement in one hour: 1.23 nm
rate at 300 K: 2.76e+05 1/s
temperature for one hop per second: 174.5 K
d ln(rate)/dT: 0.2321 1/K
rate factor for +1 K: 1.259
rate factor for +0.01 eV: 0.461
number of exits in Si: 4
rate if nu0 is per exit: 0.0304 1/s
charged-vacancy barrier (rough): 0.20 eV
charged-vacancy rate (rough): 1.91e+06 1/s
charged / neutral rate (rough): 2.51e+08
path mode frequency: 3.74 THz
  h nu / kT: 1.197
  well factor (harmonic): 1.061
  tunnelling factor: 1.062
  total quantum factor (harmonic well, parabolic barrier): 1.127
path mode frequency: 10.00 THz
  h nu / kT: 3.199
  well factor (harmonic): 1.485
  tunnelling factor: 1.600
  total quantum factor (harmonic well, parabolic barrier): 2.376
verified
```
